# Thickness limit for hysteresis-free negative capacitance in a ferroelectric–dielectric stack: verification in Python

```python
"""
Result under test: a linear dielectric (thickness t_d, permittivity eps_d) in
series with a Landau ferroelectric (thickness t_f) makes the P = 0 state
stable against uniform changes of P and, for b > 0 and c = 0, the response of a
film that stays uniform free of hysteresis for
    t_f < t_max = (t_d/eps_d) * (1/a - eps_b),   a*eps_b < 1.
Landau energy density: f(P) = -(a/2)P^2 + (b/4)P^4 + (c/6)P^6  (c = 0 by default).
eps_b: linear background permittivity of the ferroelectric, D = eps_b*E_f + P.
g: gradient coefficient, energy density (g/2)|grad P|^2; q: in-plane wavenumber.
All quantities are in SI units inside the program.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

eps0, e, hbar, m0 = const.epsilon_0, const.e, const.hbar, const.m_e
nm, MVcm, uCcm2 = 1e-9, 1e8, 1e-2

# Rough typical values: hafnium-zirconium oxide on silicon dioxide
P_r, E_c = 20 * uCcm2, 1.0 * MVcm
eps_b, eps_d, t_d = 20 * eps0, 3.9 * eps0, 1.0 * nm
t_use, t_thick, V_use = 10 * nm, 25 * nm, 0.3


def landau_a(coercive_field):
    return 1.5 * np.sqrt(3) * coercive_field / P_r


def thickness_limit(curvature, inverse_series_cap=t_d / eps_d):
    return inverse_series_cap * (1 / curvature - eps_b)


a = landau_a(E_c)
b = a / P_r**2
C_d = eps_d / t_d
t_max = thickness_limit(a)

# The Landau coefficients reproduce the coercive field
P_grid = np.linspace(0, P_r, 20001)
assert abs(np.max(a * P_grid - b * P_grid**3) / E_c - 1) < 1e-6

# Threshold from the Hessian of the energy in polarization P and plate charge Q
P, Q, V, tf, td, ed, eb, A, B = sp.symbols("P Q V tf td ed eb A B")
energy = (tf * (-A * P**2 / 2 + B * P**4 / 4) + tf * (Q - P)**2 / (2 * eb)
          + td * Q**2 / (2 * ed) - Q * V)
det = sp.hessian(energy, (P, Q)).subs({P: 0, Q: 0}).det()
roots = sp.solve(sp.cancel(det / tf), tf)
assert len(roots) == 1
assert sp.simplify(roots[0] - td / ed * (1 / A - eb)) == 0
# With a*eps_b > 1 the zero state is unstable at every thickness
det_number = sp.lambdify((tf, td, ed, eb, A), det)
for thickness in np.logspace(-12, -6, 25):
    assert det_number(thickness, t_d, eps_d, 1.1 / a, a) < 0


def field_matrix(t_f):
    """Maps (V, -P) to (E_f, E_d): voltage sum and continuity of D."""
    return np.linalg.inv(np.array([[t_f, t_d], [eps_b, -eps_d]]))


def relax(pol, volt, t_f, b4=b, c6=0.0):
    """Downhill motion of P at fixed voltage to the nearest minimum."""
    m = field_matrix(t_f)
    push, pull = float(m[0, 0] * volt), float(m[0, 1])
    a1, b1, c1 = float(a), float(b4), float(c6)
    rate, stop = 0.15 / a1, 1e-11 * P_r
    pol = float(pol)
    for _ in range(400000):
        p2 = pol * pol
        change = rate * (push - pull * pol - pol * (-a1 + p2 * (b1 + c1 * p2)))
        pol += change
        if abs(change) < stop:
            return pol
    raise RuntimeError("relaxation did not converge")


def oxide_field(pol, volt, t_f):
    return float((field_matrix(t_f) @ np.array([volt, -pol]))[1])


def sweep(t_f, v_max, count, b4=b, c6=0.0):
    """Slow voltage sweep up and down; both branches on the rising grid."""
    volts = np.linspace(-v_max, v_max, count)
    up, down, pol = [], [], 0.0
    for v in volts:
        pol = relax(pol, v, t_f, b4, c6)
        up.append(pol)
    for v in volts[::-1]:
        pol = relax(pol, v, t_f, b4, c6)
        down.append(pol)
    return volts, np.array(up), np.array(down[::-1])


# No loop below the limit, a loop above it
gap = {}
for ratio in (0.95, 1.05):
    _, up, down = sweep(ratio * t_max, 0.1, 101)
    gap[ratio] = np.max(np.abs(up - down)) / P_r
assert gap[0.95] < 1e-6 and gap[1.05] > 0.1
_, up, down = sweep(t_use, 0.5, 101)
assert np.max(np.abs(up - down)) < 1e-6 * P_r

# Fold voltage of the thick film
C_b_thick = eps_b / t_thick
K_thick = 1 / (t_thick * (C_b_thick + C_d))
V_fold = ((1 + C_b_thick / C_d) * t_thick * 2 / (3 * np.sqrt(3))
          * (a - K_thick)**1.5 / np.sqrt(b))
volts, up, down = sweep(t_thick, 1.0, 401)
jump = int(np.argmax(np.diff(up)))
V_jump = 0.5 * (volts[jump] + volts[jump + 1])
assert abs(V_jump - V_fold) < 0.75 * (volts[1] - volts[0])
P_rem = down[len(volts) // 2]
E_ox_rem = oxide_field(P_rem, 0.0, t_thick)

# Small-signal gain of the dielectric voltage
v_small = 1e-4
gain = oxide_field(relax(0, v_small, t_use), v_small, t_use) * t_d / v_small
gain_formula = 1 / (1 - t_use / t_max)
assert abs(gain / gain_formula - 1) < 1e-4
C_f = -(1 / a - eps_b) / t_use
C_stack = gain * C_d
assert abs(C_stack * (1 / C_f + 1 / C_d) - 1) < 1e-4

# First-order film: the steepest negative curvature lies away from P = 0
b_first, c_first = -a / P_r**2, 2 * a / P_r**4
a_star = a + 9 * b_first**2 / (20 * c_first)
t_first = thickness_limit(a_star)
P_wide = np.linspace(0, 1.2 * P_r, 6001)


def least_slope(t_f):
    m = field_matrix(t_f)
    slope_field = -a * P_wide + b_first * P_wide**3 + c_first * P_wide**5
    return np.min(np.diff((slope_field + m[0, 1] * P_wide) / m[0, 0]))


t_first_numeric = brentq(least_slope, 2 * nm, 40 * nm)
assert abs(t_first_numeric / t_first - 1) < 1e-3
t_between = 0.5 * (t_first + t_max)
assert abs(relax(0.01 * P_r, 0.0, t_between, b_first, c_first)) < 1e-6 * P_r
_, up, down = sweep(t_between, 0.3, 301, b_first, c_first)
gap_first = np.max(np.abs(up - down)) / P_r
assert gap_first > 0.1
_, up, down = sweep(0.97 * t_first, 0.3, 301, b_first, c_first)
assert np.max(np.abs(up - down)) < 1e-6 * P_r


# Electrostatic stiffness against an in-plane modulation cos(q x)
def K_mod(q, t_f):
    return 1 / (t_f * q * (eps_b / np.tanh(q * t_f) + eps_d / np.tanh(q * t_d)))


def depolarization_matrix(q, t_f, eps_top=eps_d, n_f=240, n_d=80):
    """Minus field per polarization in the film cells, from Poisson's equation."""
    h = np.r_[np.full(n_f, t_f / n_f), np.full(n_d, t_d / n_d)]
    eps = np.r_[np.full(n_f, eps_b), np.full(n_d, eps_top)]
    n = n_f + n_d
    grad = np.zeros((n, n + 1))
    cells = np.arange(n)
    grad[cells, cells] = -1 / h
    grad[cells, cells + 1] = 1 / h
    mass = np.zeros(n + 1)
    mass[:-1] += eps * h / 2
    mass[1:] += eps * h / 2
    system = grad.T @ ((eps * h)[:, None] * grad) + np.diag(q**2 * mass)
    inner = grad[:, 1:-1]
    response = inner @ np.linalg.solve(system[1:-1, 1:-1], inner.T * h)
    return response[:n_f, :n_f]


for q_test in (1e7, 3e8, 1e9, 3e9):
    numeric = depolarization_matrix(q_test, t_use).sum(axis=1).mean()
    assert abs(numeric / K_mod(q_test, t_use) - 1) < 3e-3
# An equipotential interface removes the stiffness against modulation
shorted = depolarization_matrix(1e9, t_use, eps_top=1e6 * eps_d)
assert abs(shorted.sum(axis=1).mean()) < 1e-4 * a

q_grid = np.logspace(6, 11, 20001)


def least_stiffness(t_f, g):
    return np.min(g * q_grid**2 + K_mod(q_grid, t_f)) - a


g_values = (1e-10, 1e-9)
domain_rows = []
for g in g_values:
    t_dom = brentq(least_stiffness, 0.2 * nm, t_max, args=(g,))
    q_dom = q_grid[np.argmin(g * q_grid**2 + K_mod(q_grid, t_dom))]
    matrix = depolarization_matrix(q_dom, t_dom)
    n_f = len(matrix)
    chain = 2 * np.eye(n_f) - np.eye(n_f, k=1) - np.eye(n_f, k=-1)
    chain[0, 0] = chain[-1, -1] = 1
    full = 0.5 * (matrix + matrix.T) + g * chain / (t_dom / n_f)**2
    lowest = (np.linalg.eigvalsh(full)[0] + g * q_dom**2) / a
    assert lowest < 1.003
    assert t_dom < t_max
    domain_rows.append((g, t_dom, 2 * np.pi / q_dom, lowest))
g_needed = np.max((a - K_mod(q_grid, t_use)) / q_grid**2)
L_metal = np.pi * np.sqrt(g_values[0] / a)

# Operating point and oxide breakdown (rough breakdown field)
E_break = 10 * MVcm
P_use = relax(0, V_use, t_use)
E_ox = oxide_field(P_use, V_use, t_use)
V_ox = E_ox * t_d
E_fe = (V_use - V_ox) / t_use
V_break = brentq(lambda v: oxide_field(relax(0, v, t_use), v, t_use) - E_break,
                 0.01, 1.5)

# Tunnelling through the oxide: WKB, zero temperature, metal supply
barrier, m_ox, band_depth = 3.1 * e, 0.5 * m0, 5.0 * e
nodes, weights = np.polynomial.legendre.leggauss(40)
x_rel, x_weight = 0.5 * (nodes + 1), 0.5 * weights


def wkb_exponent(depth):
    height = barrier + depth - e * V_ox * x_rel
    return 2 * t_d / hbar * np.sum(x_weight * np.sqrt(2 * m_ox * height))


top, bottom = barrier, barrier - e * V_ox
closed = (4 * np.sqrt(2 * m_ox) * t_d / (3 * hbar * e * V_ox)
          * (top**1.5 - bottom**1.5))
assert abs(wkb_exponent(0.0) / closed - 1) < 1e-9
supply = quad(lambda w: np.exp(-wkb_exponent(w * e)) * min(w, V_ox),
              0, band_depth / e, points=[V_ox])[0] * e**2
J_tunnel = e * m0 / (2 * np.pi**2 * hbar**3) * supply
time_charge = eps_d * E_ox / J_tunnel

# Silicon inversion layer: two valleys, transverse mass, lowest subband
C_q = 2 * 0.19 * m0 * e**2 / (np.pi * hbar**2)
t_inversion = thickness_limit(a, 1 / C_d + 1 / C_q)

# Temperature of use: a proportional to (T0 - T), rough T0
T0, T_ref = 700.0, 300.0
t_temp = {T: thickness_limit(a * (T0 - T) / (T0 - T_ref)) for T in (233.0, 398.0)}
t_strong = thickness_limit(landau_a(2 * E_c))

print(f"remanent polarization: {P_r/uCcm2:.1f} uC/cm2")
print(f"coercive field: {E_c/MVcm:.2f} MV/cm")
print(f"film background relative permittivity: {eps_b/eps0:.1f}")
print(f"oxide relative permittivity: {eps_d/eps0:.1f}")
print(f"oxide thickness: {t_d/nm:.2f} nm")
print(f"Landau a: {a:.4e} m/F")
print(f"Landau b: {b:.4e} m5/(F C2)")
print(f"a*eps_b: {a*eps_b:.4f}")
print(f"largest usable background permittivity: {1/(a*eps0):.1f} eps0")
print(f"t_max without background: {1/(a*C_d)/nm:.2f} nm")
print(f"t_max: {t_max/nm:.2f} nm = {t_max*1e10:.1f} angstrom")
print(f"loop opening at 0.95 t_max: {gap[0.95]:.1e} P_r")
print(f"loop opening at 1.05 t_max: {gap[1.05]:.3f} P_r")
print(f"thin film: {t_use/nm:.1f} nm, t_f/t_max = {t_use/t_max:.4f}")
print(f"gain, relaxed / formula: {gain:.4f} / {gain_formula:.4f}")
print(f"oxide capacitance: {C_d*100:.3f} uF/cm2")
print(f"film capacitance at P=0: {C_f*100:.3f} uF/cm2")
print(f"stack capacitance at P=0: {C_stack*100:.3f} uF/cm2")
print(f"thick film: {t_thick/nm:.1f} nm, K/a = {K_thick/a:.4f}")
print(f"fold voltage, formula / sweep: {V_fold:.4f} / {V_jump:.4f} V")
print(f"thick film at V=0: P = {P_rem/uCcm2:.2f} uC/cm2")
print(f"thick film at V=0: oxide field = {E_ox_rem/MVcm:.1f} MV/cm")
print(f"first-order film: b P_r^2/a = {b_first*P_r**2/a:.1f}, "
      f"c P_r^4/a = {c_first*P_r**4/a:.1f}")
print(f"first-order film: a*/a = {a_star/a:.4f}")
print(f"first-order limit, formula / numeric: "
      f"{t_first/nm:.3f} / {t_first_numeric/nm:.3f} nm")
print(f"first-order loop opening at {t_between/nm:.2f} nm: {gap_first:.3f} P_r")
for g, t_dom, wave, lowest in domain_rows:
    print(f"g = {g:.0e} m3/F: depth-uniform domain limit {t_dom/nm:.2f} nm, "
          f"period {wave/nm:.2f} nm")
    print(f"  lowest stiffness/a, profile free in depth: {lowest:.3f}")
print(f"g needed in the thin film against depth-uniform modulation only: {g_needed:.2e} m3/F")
print(f"floating metal, g = {g_values[0]:.0e} m3/F: "
      f"largest width {L_metal/nm:.2f} nm")
print(f"thin film at V = {V_use:.2f} V: P = {P_use/uCcm2:.3f} uC/cm2")
print(f"  oxide voltage: {V_ox:.4f} V")
print(f"  oxide field: {E_ox/MVcm:.2f} MV/cm")
print(f"  film field: {E_fe/MVcm:.3f} MV/cm")
print(f"voltage for oxide field {E_break/MVcm:.0f} MV/cm: {V_break:.3f} V")
print(f"tunnel barrier {barrier/e:.1f} eV, mass {m_ox/m0:.1f} m0, "
      f"band depth {band_depth/e:.0f} eV")
print(f"tunnel current, order of magnitude: {J_tunnel/1e4:.1e} A/cm2")
print(f"time to bring charge D to the interface: {time_charge:.1e} s")
print(f"ideal one-subband quantum capacitance: {C_q*100:.1f} uF/cm2")
print(f"t_max with this quantum capacitance in series: {t_inversion/nm:.2f} nm")
print(f"rough Curie-Weiss temperature: {T0:.0f} K, reference {T_ref:.0f} K")
for T, value in t_temp.items():
    print(f"t_max at {T:.0f} K: {value/nm:.2f} nm")
print(f"t_max for coercive field {2*E_c/MVcm:.1f} MV/cm: {t_strong/nm:.2f} nm")
print("every check passed")
```

Running it gives:

```
remanent polarization: 20.0 uC/cm2
coercive field: 1.00 MV/cm
film background relative permittivity: 20.0
oxide relative permittivity: 3.9
oxide thickness: 1.00 nm
Landau a: 1.2990e+09 m/F
Landau b: 3.2476e+10 m5/(F C2)
a*eps_b: 0.2300
largest usable background permittivity: 86.9 eps0
t_max without background: 22.29 nm
t_max: 17.16 nm = 171.6 angstrom
loop opening at 0.95 t_max: 3.3e-09 P_r
loop opening at 1.05 t_max: 0.385 P_r
thin film: 10.0 nm, t_f/t_max = 0.5826
gain, relaxed / formula: 2.3957 / 2.3958
oxide capacitance: 3.453 uF/cm2
film capacitance at P=0: -5.927 uF/cm2
stack capacitance at P=0: 8.273 uF/cm2
thick film: 25.0 nm, K/a = 0.7399
fold voltage, formula / sweep: 0.3996 / 0.3975 V
thick film at V=0: P = 10.20 uC/cm2
thick film at V=0: oxide field = 24.5 MV/cm
first-order film: b P_r^2/a = -1.0, c P_r^4/a = 2.0
first-order film: a*/a = 1.2250
first-order limit, formula / numeric: 13.070 / 13.070 nm
first-order loop opening at 15.12 nm: 1.199 P_r
g = 1e-10 m3/F: depth-uniform domain limit 2.61 nm, period 3.04 nm
  lowest stiffness/a, profile free in depth: 0.668
g = 1e-09 m3/F: depth-uniform domain limit 7.35 nm, period 10.37 nm
  lowest stiffness/a, profile free in depth: 0.723
g needed in the thin film against depth-uniform modulation only: 2.31e-09 m3/F
floating metal, g = 1e-10 m3/F: largest width 0.87 nm
thin film at V = 0.30 V: P = 3.071 uC/cm2
  oxide voltage: 0.6895 V
  oxide field: 6.89 MV/cm
  film field: -0.389 MV/cm
voltage for oxide field 10 MV/cm: 0.454 V
tunnel barrier 3.1 eV, mass 0.5 m0, band depth 5 eV
tunnel current, order of magnitude: 1.8e+04 A/cm2
time to bring charge D to the interface: 1.3e-10 s
ideal one-subband quantum capacitance: 25.4 uF/cm2
t_max with this quantum capacitance in series: 19.50 nm
rough Curie-Weiss temperature: 700 K, reference 300 K
t_max at 233 K: 13.97 nm
t_max at 398 K: 24.40 nm
t_max for coercive field 2.0 MV/cm: 6.02 nm
every check passed
```
